# The three field exponents of Thornber's impact-ionization formula: a numerical check

```python
# Result under test: Thornber's ionization coefficient
#   alpha(F) = (F/E_i) exp(-Phi),  Phi = F_i / (F + F^2/F_r + F_T)   (charge e = 1)
# has the leading exponents
#   F_i/F_T      for F << F_T and F << sqrt(F_r F_T),
#   F_i/F        for F_T << F << F_r,
#   F_i F_r/F^2  for F >> F_r and F >> sqrt(F_r F_T).
# F: electric field; F_i, F_r, F_T: ionization, phonon and thermal fields;
# E_i: ionization energy; lam: mean free path; hw: phonon energy;
# a = F*lam: energy gained over one mean free path along the field;
# E_r = hw*tanh(hw/2kT): mean energy loss per collision.
# An energy random walk gives the high-energy tail exp(-kappa*E) independently.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar


def exponent(F, F_i, F_r, F_T):
    return F_i / (F * (1 + F / F_r) + F_T)


def local_order(F, F_r, F_T):
    return (F + 2 * F**2 / F_r) / (F + F**2 / F_r + F_T)


def range_ends(F_r, F_T, d):
    """Ends of the ranges where asymptote/Phi - 1 <= d."""
    r = F_T / F_r
    low = F_r / 2 * (np.sqrt(1 + 4 * d * r) - 1)
    high = F_r / (2 * d) * (1 + np.sqrt(1 + 4 * d * r))
    disc = d**2 - 4 * r
    middle = None
    if disc >= 0:
        middle = (F_r / 2 * (d - np.sqrt(disc)), F_r / 2 * (d + np.sqrt(disc)))
    return low, middle, high


def log_cosh(z):
    return np.logaddexp(z, -z) - np.log(2)


def walk_kappa(a, hw, kT):
    """Positive root of mean(exp(kappa*energy_change)) = 1; kappa = tanh(y)/a."""
    def log_mean(log_y):
        y = np.exp(log_y)
        kappa = np.tanh(y) / a
        return (np.log(y / np.tanh(y)) + log_cosh(hw * (kappa - 0.5 / kT))
                - log_cosh(0.5 * hw / kT))
    root = brentq(log_mean, np.log(1e-6), hw / kT + 5, xtol=1e-13)
    return np.tanh(np.exp(root)) / a


# --- the three limits, taken symbolically from the definition
F, Fi, Fr, FT, s = sp.symbols("F F_i F_r F_T s", positive=True)
Phi = Fi / (F * (1 + F / Fr) + FT)
assert sp.simplify(sp.limit(Phi, F, 0) - Fi / FT) == 0
assert sp.simplify(sp.limit(sp.simplify(Phi * F**2), F, sp.oo) - Fi * Fr) == 0
scaled = sp.simplify(Phi.subs({FT: s * F, Fr: F / s}, simultaneous=True))
assert sp.simplify(sp.limit(scaled, s, 0) - Fi / F) == 0

# --- best possible inverse-field agreement, by numerical minimization
for fr, ft in [(1.0, 0.07), (5.0, 0.001), (1.0, 30.0)]:
    best = minimize_scalar(
        lambda q: (1 / np.exp(q)) / exponent(np.exp(q), 1.0, fr, ft) - 1,
        bounds=(-15, 15), method="bounded", options={"xatol": 1e-9})
    assert abs(best.fun / (2 * np.sqrt(ft / fr)) - 1) < 1e-6
    assert abs(np.exp(best.x) / np.sqrt(ft * fr) - 1) < 1e-4

# --- local order by finite differences, and its value and slope at the mean
for fr, ft in [(1.0, 0.07), (2.0, 1e-4), (1.0, 30.0)]:
    def numeric_order(q, h=1e-4):
        up = np.log(exponent(np.exp(q + h), 1.0, fr, ft))
        down = np.log(exponent(np.exp(q - h), 1.0, fr, ft))
        return -(up - down) / (2 * h)
    for f in (0.01, 0.4, 9.0):
        assert abs(numeric_order(np.log(f)) - local_order(f, fr, ft)) < 1e-6
    q0 = 0.5 * np.log(fr * ft)
    assert abs(numeric_order(q0) - 1) < 1e-6
    slope = (numeric_order(q0 + 1e-2) - numeric_order(q0 - 1e-2)) / 2e-2
    root_ratio = np.sqrt(ft / fr)
    assert abs(slope - 2 * root_ratio / (1 + 2 * root_ratio)) < 1e-3

# --- range ends by root search on the exponent itself
sep_r, sep_T, tol = 1e5, 1.0, 0.10
sep_low, sep_mid, sep_high = range_ends(sep_r, sep_T, tol)


def found_end(asymptote, left, right):
    return brentq(lambda f: asymptote(f) / exponent(f, 1.0, sep_r, sep_T) - 1 - tol,
                  left, right)


assert abs(found_end(lambda f: 1 / sep_T, 1e-4, 10) / sep_low - 1) < 1e-5
assert abs(found_end(lambda f: 1 / f, 1, 300) / sep_mid[0] - 1) < 1e-5
assert abs(found_end(lambda f: 1 / f, 300, 1e6) / sep_mid[1] - 1) < 1e-5
assert abs(found_end(lambda f: sep_r / f**2, 1e4, 1e8) / sep_high - 1) < 1e-5

# --- no inverse-field range when the thermal field is the larger one
fields = np.logspace(-4, 6, 2001)
direct = 1 / (1e4 + fields**2)
misfit = np.max(np.abs(direct / exponent(fields, 1.0, 1.0, 1e4) - 1))
assert misfit < 0.0051
assert np.min((1 / fields) / exponent(fields, 1.0, 1.0, 1e4) - 1) > 100

# --- errors of ln(alpha), which are absolute errors of the exponent
low_error = 1e4 / 1.0 - exponent(1e-4, 1e4, 1e3, 1.0)
assert abs(low_error / (1e4 * 1e-4 / 1.0**2) - 1) < 1e-3
mid_error = 2e3 / 1.0 - exponent(1.0, 2e3, 1e3, 1e-7)
assert abs(mid_error - 2e3 / 1e3) < 0.01
thermal_error = 2e3 - exponent(1.0, 2e3, 1e9, 1e-3)
assert abs(thermal_error / (2e3 * 1e-3) - 1) < 0.01
high_error = 1e4 / 1e3**2 - exponent(1e3, 1e4, 1.0, 1e-3)
assert abs(high_error / (1e4 / 1e3**3) - 1) < 0.01

# --- flight average used by the walk, by quadrature
x_test = 0.5
average = dblquad(lambda path, mu: 0.5 * np.exp(-path * (1 - x_test * mu)),
                  -1, 1, 0, 80)[0]
assert abs(average - np.arctanh(x_test) / x_test) < 1e-7

# --- a true curved flight at high energy (mass = field = mean free path = 1)
E0, mu0 = 100.0, 0.3
v_along = np.sqrt(2 * E0) * mu0
v_across = np.sqrt(2 * E0 * (1 - mu0**2))


def path_length(t):
    return quad(lambda u: np.hypot(v_across, v_along + u), 0, t, epsabs=1e-13)[0]


t_end = brentq(lambda t: path_length(t) - 1, 0, 1, xtol=1e-14)
energy_gain = v_along * t_end + t_end**2 / 2
assert abs((energy_gain - mu0) / ((1 - mu0**2) / (4 * E0)) - 1) < 0.03

# --- tail of the simulated walk against the root of the tail condition
rng = np.random.default_rng(7)
a_mc, hw_mc, kT_mc = 3.0, 1.0, 0.5
kappa_mc = walk_kappa(a_mc, hw_mc, kT_mc)
occupation = 1 / np.expm1(hw_mc / kT_mc)
p_absorb = occupation / (2 * occupation + 1)
energy = np.zeros(20000)
count_near = count_far = 0
for step in range(900):
    gain = a_mc * rng.uniform(-1, 1, energy.size) * rng.exponential(1, energy.size)
    phonon = np.where(rng.random(energy.size) < p_absorb, hw_mc, -hw_mc)
    energy = np.maximum(0, energy + gain + phonon)
    if step >= 300:
        count_near += np.count_nonzero(energy > 2 / kappa_mc)
        count_far += np.count_nonzero(energy > 6 / kappa_mc)
kappa_simulated = np.log(count_near / count_far) * kappa_mc / 4
assert abs(kappa_simulated / kappa_mc - 1) < 0.04  # sampling noise near 1 percent

# --- the walk has the same three limits as Thornber's formula
assert abs(walk_kappa(0.001, 1.0, 0.1) * 0.1 - 1) < 1e-3
assert abs(walk_kappa(0.07, 1.0, 0.005) * 0.07 - 1) < 1e-6
assert abs(walk_kappa(100.0, 1.0, 0.5) * 100.0**2 / (3 * np.tanh(1.0)) - 1) < 3e-3
eps = 0.01
second_order = (1 - walk_kappa(1 / eps, 1.0, 0.02) / (3 * eps**2)) / eps**2
assert abs(second_order - 3.9) < 0.03
hot_loss = np.tanh(1 / 40)
hot_scale = 20 + 1.2**2 / (3 * hot_loss)
assert abs(1 / walk_kappa(1.2, 1.0, 20.0) / hot_scale - 1) < 5e-3

# --- worked example; energies in eV, lengths in nm, fields in MV/cm
E_i, hw, lam, T, F_op = 10.0, 0.12, 3.0, 300.0, 3.0
MVCM = 10.0  # one V/nm is ten MV/cm
k_eV = const.k / const.e


def parameters(temperature, path):
    kT = k_eV * temperature
    loss = hw * np.tanh(hw / (2 * kT))
    return MVCM * E_i / path, MVCM * 3 * loss / path, MVCM * kT / path


def alpha_cm(field, pars):
    return field * 1e6 / E_i * np.exp(-exponent(field, *pars))


pars = parameters(T, lam)
F_i, F_r, F_T = pars
kT = k_eV * T
E_r = hw * np.tanh(hw / (2 * kT))
F_mean = np.sqrt(F_r * F_T)
ex_low, ex_mid, ex_high = range_ends(F_r, F_T, tol)
assert ex_mid is None
T_window = brentq(lambda t: parameters(t, lam)[2] / parameters(t, lam)[1]
                  - tol**2 / 4, 1, 300)
alpha = alpha_cm(F_op, pars)
Phi_op = exponent(F_op, *pars)
Phi_square = F_i * F_r / F_op**2
a_op = F_op / MVCM * lam
Phi_walk = E_i * walk_kappa(a_op, hw, kT)
path_450 = lam * np.tanh(hw / (2 * k_eV * 450)) / np.tanh(hw / (2 * kT))
gap, mass = 3.2, 0.3
barrier_width = gap / (F_op / MVCM)
wave_factor = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
tunnel = 2 * wave_factor * quad(
    lambda x: np.sqrt(max(gap - F_op / MVCM * x, 0)), 0, barrier_width)[0]
tunnel_formula = 4 * wave_factor * gap**1.5 / (3 * F_op / MVCM)
assert abs(tunnel / tunnel_formula - 1) < 1e-6

print(f"ionization energy {E_i:.1f} eV, phonon {hw:.2f} eV")
print(f"mean free path {lam:.1f} nm, temperature {T:.0f} K")
print(f"kT {kT:.5f} eV, mean loss E_r {E_r:.4f} eV")
print(f"ionization field F_i {F_i:.2f} MV/cm")
print(f"phonon field F_r {F_r:.3f} MV/cm")
print(f"thermal field F_T {F_T:.4f} MV/cm")
print(f"ratio F_T/F_r {F_T / F_r:.4f}")
print(f"geometric mean field {F_mean:.4f} MV/cm")
print(f"least inverse-field misfit {2 * np.sqrt(F_T / F_r):.3f}")
print("F (MV/cm), Phi, order n, F_i/F_T, F_i/F, F_i*F_r/F^2")
for f in (0.001, F_mean, 1.0, 2.0, F_op, 30.0):
    print(f"{f:.4g}, {exponent(f, *pars):.4g}, {local_order(f, F_r, F_T):.3f}, "
          f"{F_i / F_T:.4g}, {F_i / f:.4g}, {F_i * F_r / f**2:.4g}")
print(f"constant exponent within 10% below {ex_low:.5f} MV/cm")
print(f"inverse-square within 10% above {ex_high:.2f} MV/cm")
print(f"inverse-field 10% window opens below {T_window:.1f} K")
print(f"separated case: F_T {sep_T:.0f}, F_r {sep_r:.0f} (units of F_T)")
print(f"  constant below {sep_low:.4f} F_T")
print(f"  inverse-field {sep_mid[0]:.2f} to {sep_mid[1]:.0f} F_T")
print(f"  inverse-square above {sep_high:.4g} F_T")
print(f"alpha at 2 MV/cm {alpha_cm(2.0, pars):.3g} 1/cm")
print(f"alpha at {F_op:.0f} MV/cm {alpha:.4g} 1/cm")
print(f"  the same {alpha * 1e-8:.3g} 1/angstrom")
print(f"alpha(inverse-square)/alpha {np.exp(Phi_op - Phi_square):.3f}")
print(f"energy per free path a {a_op:.2f} eV")
print(f"walk exponent {Phi_walk:.3f}, Thornber {Phi_op:.3f}")
print(f"exp(Thornber - walk exponent) {np.exp(Phi_op - Phi_walk):.3f}")
print(f"walk second-order coefficient {second_order:.3f}")
print(f"simulated/root tail constant {kappa_simulated / kappa_mc:.3f}")
print(f"flight curvature a/(4E_i) {a_op / (4 * E_i):.4f}")
print(f"dead space {E_i / (F_op / MVCM):.1f} nm")
print(f"avalanche width 1/alpha {1e7 / alpha:.0f} nm")
print(f"voltage over that width {F_op / MVCM * 1e7 / alpha:.0f} V")
print(f"dead space/width {E_i / (F_op / MVCM) * alpha / 1e7:.3f}")
for factor in (0.9, 1.1):
    ratio = alpha_cm(F_op, parameters(T, factor * lam)) / alpha
    print(f"alpha ratio for path times {factor:.1f}: {ratio:.3f}")
print(f"mean free path at 450 K {path_450:.3f} nm")
ratio_450 = alpha_cm(F_op, parameters(450.0, path_450)) / alpha
print(f"alpha(450 K)/alpha(300 K) {ratio_450:.3f}")
print(f"tunnel inputs: gap {gap:.1f} eV, mass {mass:.1f} m_e")
print(f"tunnelling exponent {tunnel:.1f}")
print("no test failed")
```

Running it gives:

```
ionization energy 10.0 eV, phonon 0.12 eV
mean free path 3.0 nm, temperature 300 K
kT 0.02585 eV, mean loss E_r 0.1177 eV
ionization field F_i 33.33 MV/cm
phonon field F_r 1.177 MV/cm
thermal field F_T 0.0862 MV/cm
ratio F_T/F_r 0.0732
geometric mean field 0.3185 MV/cm
least inverse-field misfit 0.541
F (MV/cm), Phi, order n, F_i/F_T, F_i/F, F_i*F_r/F^2
0.001, 382.4, 0.011, 386.8, 3.333e+04, 3.924e+07
0.3185, 67.91, 1.000, 386.8, 104.7, 386.8
1, 17.22, 1.394, 386.8, 33.33, 39.24
2, 6.078, 1.604, 386.8, 16.67, 9.809
3, 3.106, 1.704, 386.8, 11.11, 4.36
30, 0.04195, 1.962, 386.8, 1.111, 0.0436
constant exponent within 10% below 0.00856 MV/cm
inverse-square within 10% above 11.86 MV/cm
inverse-field 10% window opens below 10.4 K
separated case: F_T 1, F_r 100000 (units of F_T)
  constant below 0.1000 F_T
  inverse-field 10.01 to 9990 F_T
  inverse-square above 1e+06 F_T
alpha at 2 MV/cm 459 1/cm
alpha at 3 MV/cm 1.343e+04 1/cm
  the same 0.000134 1/angstrom
alpha(inverse-square)/alpha 0.285
energy per free path a 0.90 eV
walk exponent 4.093, Thornber 3.106
exp(Thornber - walk exponent) 0.373
walk second-order coefficient 3.898
simulated/root tail constant 1.000
flight curvature a/(4E_i) 0.0225
dead space 33.3 nm
avalanche width 1/alpha 744 nm
voltage over that width 223 V
dead space/width 0.045
alpha ratio for path times 0.9: 0.545
alpha ratio for path times 1.1: 1.597
mean free path at 450 K 2.793 nm
alpha(450 K)/alpha(300 K) 0.808
tunnel inputs: gap 3.2 eV, mass 0.3 m_e
tunnelling exponent 71.4
no test failed
```
